# Filling Kinetics of Charged Dislocation Traps

A dislocation in an n-type semiconductor carries a row of acceptor-like traps. In a capacitance experiment the traps are first emptied in a depletion layer. A filling pulse of length $t$ then floods the region with electrons, and the later emission transient shows how many were caught. Each caught electron repels the next one. The problem is to find how the trapped charge grows with $t$.

Let $\lambda$ be the number of trapped electrons per unit length of dislocation and $N_L$ the number of trap sites per unit length. An empty line is taken to be neutral. The surrounding material has donor density $N_D$ and an equal free-electron density $n$ far from the line. The electron charge is $-q$, the permittivity is $\varepsilon$, and $U(r)$ is the potential energy of an electron at distance $r$ from the line, with $U\to0$ far away. Capture occurs at the core radius $r_0$.

The example combines rough values for lightly doped GaN with assumed trap properties: $T=300$ K ($kT=0.02585$ eV), relative permittivity 9.5, electron mass $0.2\,m_e$, $n=10^{16}$ cm$^{-3}$, one site per 0.52 nm ($N_L=1.923$ nm$^{-1}$), $r_0=0.5$ nm, capture cross-section without barrier $\sigma=10^{-17}$ cm$^2$, trap depth $E_T=0.55$ eV and $10^8$ dislocations per cm$^2$.

## (a) How high is the capture barrier?

*Treat the trapped electrons as a uniform line charge and the screening as linear. Find $\phi=U(r_0)$.*

**Solution.** The charge density around the line is $\rho=q[N_D-n(r)]$, with $n(r)=n\,e^{-U/kT}$ and $N_D=n$. With $U=-qV$, Poisson's equation $\nabla^2V=-\rho/\varepsilon$ becomes

$$\nabla^2U=\frac{q\rho}{\varepsilon}=\frac{q^2n}{\varepsilon}\left(1-e^{-U/kT}\right)\approx\frac{U}{L_D^2},\qquad L_D^2=\frac{\varepsilon kT}{q^2n}.$$

The last form keeps the first order in $U/kT$. Its cylindrical solution that vanishes far away is $U=C\,K_0(r/L_D)$, where $K_0$ is a modified Bessel function. Gauss's law fixes $C$. Close to the line the field is $-q\lambda/(2\pi\varepsilon r)$, so the force on an electron is $+q^2\lambda/(2\pi\varepsilon r)=-dU/dr$. Since $K_0'(z)\to-1/z$ for small $z$, $C=A\lambda$ with $A=q^2/(2\pi\varepsilon)$. Hence

$$\phi=\alpha\lambda,\qquad \alpha=A\,K_0(r_0/L_D).$$

The barrier is proportional to the charge already trapped. Here $A=0.3032$ eV nm and $L_D=36.84$ nm, so $\alpha=0.3032\times4.416=1.339$ eV nm.

Linearization requires $U\ll kT$, which fails near the core once the barrier reaches $kT$. A numerical solution of the nonlinear equation gives $\phi/\lambda=1.339$ eV nm at small charge and 1.487 eV nm at $\lambda=0.239$ nm$^{-1}$. Proportionality thus holds to 11 % over this range.

## (b) What is the rate equation?

*Neglect emission and take $\lambda\ll N_L$. Express $d\lambda/dt$ through $\lambda$.*

**Solution.** If the electrons stay in quasi-equilibrium up to the core, their distribution is proportional to $\exp[-(mv^2/2+U)/kT]$. This factorizes: the speeds at the core are distributed as they are far away, with mean $v=\sqrt{8kT/\pi m}$, while the density is reduced to $n\,e^{-\phi/kT}$. Each empty site captures at the rate $\sigma v$ times this density, and there are $N_L-\lambda\approx N_L$ empty sites per unit length:

$$\frac{d\lambda}{dt}=G_0\,e^{-\lambda/\lambda_0},\qquad G_0=\sigma v n N_L,\qquad \lambda_0=\frac{kT}{\alpha}.$$

The charge $\lambda_0$ raises the barrier by $kT$. With $v=2.406\times10^7$ cm/s, the barrier-free rate per site is $\sigma vn=2.406\times10^6$ s$^{-1}$, so $G_0=4.627\times10^6$ nm$^{-1}$ s$^{-1}$. Also $\lambda_0=0.02585/1.3387=0.01931$ nm$^{-1}$.

Quasi-equilibrium requires that diffusion supply electrons quickly enough. In steady flow the inward current per unit length is

$$J=2\pi rD\,e^{-U/kT}\,\frac{d}{dr}\left(n(r)e^{U/kT}\right).$$

Divide by the factors before the derivative and integrate from $r_0$ to $L_D$. Using $J\le G_0e^{-\phi/kT}$ and $U\le\phi$, the relative drop of $n(r)e^{U/kT}$ over this region is at most $G_0\ln(L_D/r_0)/(2\pi Dn)$. For a mobility of 800 cm$^2$/Vs this bound is $1.5\times10^{-4}$. Diffusion describes the flow only at distances beyond the mean free path, here about 22 nm. Closer in, electrons fly freely, and capture must be small against the one-way thermal flow onto the core, $2\pi r_0(nv/4)e^{-\phi/kT}$ per unit length. The ratio is at most $2\sigma N_L/(\pi r_0)=0.0024$, so supply does not limit capture here.

## (c) How does an empty line fill?

*Solve the rate equation with $\lambda(0)=0$.*

**Solution.** Separate the variables and integrate from the empty state:

$$\int_0^{\lambda}e^{\lambda'/\lambda_0}\,d\lambda'=G_0t
\quad\Rightarrow\quad
\lambda_0\left(e^{\lambda/\lambda_0}-1\right)=G_0t.$$

Dividing by $\lambda_0$, adding 1 and taking the logarithm gives

$$\boxed{\;\lambda(t)=\lambda_0\ln\left(1+\frac{t}{\tau}\right),\qquad \tau=\frac{\lambda_0}{G_0}\;}$$

The time $\tau$ is what barrier-free capture would need to build a barrier of $kT$. Here $\tau=0.01931/(4.627\times10^6)$ s $=4.17$ ns.

Substituting the solution into the rate equation gives $d\lambda/dt=G_0/(1+t/\tau)$. At late times the rate falls as $\lambda_0/t$, because each further $\lambda_0$ of charge reduces it by a factor $e$.

## (d) What happens for short pulses?

*Find the leading behaviour for $t\ll\tau$ and bound its error.*

**Solution.** For $s\ge0$, $1-s\le1/(1+s)\le1$. Integrating from 0 to $x=t/\tau$ gives $x-x^2/2\le\ln(1+x)\le x$. Multiplying by $\lambda_0$ and using $\lambda_0/\tau=G_0$,

$$G_0t\left(1-\frac{t}{2\tau}\right)\le\lambda(t)\le G_0t.$$

Thus $\lambda\approx G_0t$: filling is linear, at a rate that does not contain $\alpha$. The barrier enters through the correction $t/2\tau$.

At $t=0.1\tau$ the full law gives 0.001841 nm$^{-1}$ and the linear law 0.001931 nm$^{-1}$. The difference reaches 5 % of the linear value at 0.447 ns. For this cross-section, pulses of a microsecond or more miss the linear stage entirely.

## (e) What can be read from long pulses?

*Find the behaviour for $t\gg\tau$, show how it yields $\alpha$ and $G_0$, and treat a line that still holds charge $\lambda_i$ when the pulse starts.*

**Solution.** Dropping the 1 in the logarithm gives

$$\lambda\approx\lambda_0\ln\frac{t}{\tau}.$$

Plotted against $\ln t$, this is a straight line of slope $\lambda_0=kT/\alpha$ that extrapolates to zero at $t=\tau$. As long as the barrier is proportional to $\lambda$, the slope gives $\alpha$, and slope and intercept together give the initial rate $G_0=\lambda_0/\tau$, even when the linear stage itself is too short to observe.

In the example each decade of pulse length adds $\lambda_0\ln10=0.0445$ nm$^{-1}$:

| Pulse | $\lambda$ (nm$^{-1}$) |
|---|---|
| 1 µs | 0.106 |
| 10 µs | 0.150 |
| 100 µs | 0.195 |
| 1 ms | 0.239 |
| 10 ms | 0.284 |

At 1 ms the barrier is $1.339\times0.239=0.320$ eV, or $12.4\,kT$. The trapped concentration is $0.239\times10^7$ cm$^{-1}$ times $10^8$ cm$^{-2}$, that is $2.39\times10^{14}$ cm$^{-3}$.

Isolated point traps with the same $\sigma$ would fill as $1-e^{-\sigma vnt}$, with time constant 416 ns. After 1 µs they would be 91 % full, whereas the dislocation sites are $0.106/1.923=5.5$ % full.

For a line with residual charge, put $\lambda=\lambda_i+\mu$. Then $d\mu/dt=G_0e^{-\lambda_i/\lambda_0}e^{-\mu/\lambda_0}$, which is the former equation with a smaller initial rate. Therefore

$$\lambda-\lambda_i=\lambda_0\ln\left(1+\frac{t}{\tau_i}\right),\qquad \tau_i=\tau\,e^{\lambda_i/\lambda_0}.$$

Incomplete emptying lengthens the linear stage: $\lambda_i=0.05$ nm$^{-1}$ raises the time scale from 4.17 to 55.6 ns. If only the added charge $\lambda-\lambda_i$ is plotted, the intercept is $\tau_i$, and reading it as $\tau$ would understate $G_0$. The total charge $\lambda$ still extrapolates to zero at $\tau$, because $\lambda_i+\lambda_0\ln(t/\tau_i)=\lambda_0\ln(t/\tau)$.

## (f) Where does the logarithm end?

*Restore first the finite number of sites, then emission.*

**Solution.** *Finite sites.* The rate gains the factor $1-\lambda/N_L$, so

$$t=\frac1{G_0}\int_0^\lambda\frac{e^{\lambda'/\lambda_0}}{1-\lambda'/N_L}\,d\lambda'.$$

Put $w=1-\lambda'/N_L$ and $s=N_L/\lambda_0$. Then $d\lambda'=-N_L\,dw$ and $\lambda'/\lambda_0=s(1-w)$, and

$$t=\frac{N_L}{G_0}e^s\int_{1-\lambda/N_L}^{1}\frac{e^{-sw}}{w}\,dw
=\frac{N_L}{G_0}e^s\left[E_1\left(s-\frac{\lambda}{\lambda_0}\right)-E_1(s)\right],$$

where $E_1(z)=\int_z^\infty e^{-p}\,dp/p$.

A bound shows the size of the effect. Let $k=1/(1-\lambda/N_L)\ge1$. The denominator in the first integral is smallest at its upper end, so $t\le k\tau(e^{\lambda/\lambda_0}-1)$. The simple law at the same time is therefore at most $\lambda_0\ln(1-k+ke^{\lambda/\lambda_0})\le\lambda+\lambda_0\ln k$. It exceeds the true filling by no more than $-\lambda_0\ln(1-\lambda/N_L)$. At 1 ms the finite-site filling is 0.2369 nm$^{-1}$ against 0.2392 nm$^{-1}$, a shortfall of 1 %.

*Emission.* Measure energies from the conduction-band edge far from the line. The trap level lies at $-E_T+\alpha\lambda$, since the line charge lifts it together with the local band edge. The Fermi level $E_F$ obeys $n=N_ce^{E_F/kT}$, where $N_c$ is the effective density of states. Taking the degeneracy factor of the trap as 1, Fermi statistics require in equilibrium

$$\frac{\lambda}{N_L-\lambda}=\exp\left(\frac{E_F+E_T-\alpha\lambda}{kT}\right).$$

Capture and emission must then balance: $\sigma vn\,e^{-\alpha\lambda/kT}(N_L-\lambda)=e_n\lambda$. Inserting the ratio, the factors containing $\alpha\lambda$ cancel and

$$e_n=\sigma vN_c\,e^{-E_T/kT}.$$

Here $e_n=0.311$ s$^{-1}$, and the equilibrium condition gives $\lambda_{eq}=0.336$ nm$^{-1}$. The simple law would reach this value at 0.152 s, so it can hold only for much shorter pulses. With finite sites and emission together, the filling at 10 ms is 0.280 instead of 0.284 nm$^{-1}$.

In this model the traps end at 17 % occupation. Equilibrium, rather than a lack of sites, stops the filling.

## (g) How far can a real dislocation depart from the model?

*Estimate the effects of discrete charges and of tunnelling, and compare the resulting filling.*

**Solution.** *Discrete charges.* Let the trapped electrons be equally spaced by $1/\lambda$. The lowest barrier on the line is midway between two of them, at distances $(m+\tfrac12)/\lambda$ from the charges on either side. One linearly screened charge at distance $d$ contributes $(A/2d)e^{-d/L_D}$. With $p=e^{-1/(2\lambda L_D)}$, both sides together give

$$\phi_{mid}=A\lambda\sum_{m=0}^\infty\frac{p^{2m+1}}{m+\frac12}=2A\lambda\,\mathrm{artanh}\,p=A\lambda\ln\coth\frac{1}{4\lambda L_D}.$$

The second step uses $\mathrm{artanh}\,p=\sum p^{2m+1}/(2m+1)$. The third uses $2\,\mathrm{artanh}\,p=\ln[(1+p)/(1-p)]$.

At the 1 ms charge this barrier is 0.258 eV, against 0.320 eV for the uniform line. The line picture is weakest at the start: at $\lambda=\lambda_0$ the electrons are 51.8 nm apart, more than $L_D$, and the midway barrier is only about $0.25\,kT$ instead of $kT$. The linear stage should therefore last longer than part (d) gives, by a factor of about two once the reduced rate at all sites near each trapped electron is counted. Random capture leaves unequal gaps, and the wide ones offer still lower barriers, so the equally spaced line is an estimate and not a limit.

*Tunnelling.* Near the core $U$ falls as $-A\lambda\ln r$. At 1 ms $A\lambda=0.0725$ eV, so $U$ drops by $kT$ between $r_0$ and $r_0e^{0.02585/0.0725}=0.71$ nm, and the top of the barrier is only about 0.2 nm thick there. An electron of energy $E<\phi$ penetrates with the WKB probability $e^{-2S(E)}$, where $S=\int\sqrt{2m(U-E)}\,dr/\hbar$ over the forbidden region. The Boltzmann factor is then replaced by

$$F=\frac1{kT}\int_0^\phi e^{-E/kT-2S(E)}\,dE+e^{-\phi/kT}.$$

This treats the radial motion as one-dimensional and is an estimate. The effective barrier $-kT\ln F$ at the 1 ms charge is 0.212 eV. The thermal wavelength $h/\sqrt{2\pi mkT}=9.6$ nm far exceeds $r_0$ and the thickness of the barrier top, so neither the classical factor of part (b) nor WKB is accurate at the core. The thermal electron density at $r_0$ from the radial Schrödinger equation gives 0.226 eV instead, and a 1 ms filling of 0.333 nm$^{-1}$ rather than the 0.351 nm$^{-1}$ tabulated below.

*Filling.* For any barrier $\phi(\lambda)$, $t=G_0^{-1}\int_0^\lambda e^{\phi(\lambda')/kT}d\lambda'$. Each row below changes the barrier alone, without finite sites or emission. The midway row gives every site the midway barrier. Averaging the capture rate over all positions between equally spaced charges gives 0.264 nm$^{-1}$ at 1 ms, and random capture on discrete sites gives about 0.30 nm$^{-1}$. All entries are in nm$^{-1}$, and slopes are per decade.

| Barrier | $\lambda$ at 1 ms | Slope, 1–10 µs | Slope, 0.1–1 ms |
|---|---|---|---|
| $\alpha\lambda$ | 0.239 | 0.044 | 0.044 |
| nonlinear screening | 0.219 | 0.040 | 0.039 |
| midway site | 0.284 | 0.048 | 0.043 |
| tunnelling | 0.351 | 0.066 | 0.069 |

In each row the later slope differs from the earlier one by at most 11 % of the earlier one, so nearly logarithmic growth survives, but its constants change. With tunnelling and no emission, the late slope read through $\alpha=kT\ln10/\text{slope}$ would give 0.87 eV nm instead of 1.34 eV nm. The intercept is more sensitive still: the late slope and 1 ms filling of the midway row would give a $G_0$ about 17 times too large (about 7 times with the position-averaged rate, and about 9 times for random capture). A measured intercept is therefore only a rough guide to the initial rate.

The tunnelling entry at 1 ms lies above the uniform-line equilibrium $\lambda_{eq}=0.336$ nm$^{-1}$, which the emission-free law passes at about 0.6 ms. That entry and its late slope therefore cannot be reached on a uniform line: with finite sites and emission restored, the 1 ms filling is 0.331 nm$^{-1}$ and the 0.1–1 ms slope falls to 0.054. Tunnelling speeds emission and capture alike and leaves equilibrium unchanged. In the uniform-line model the logarithmic stage would therefore end after roughly a millisecond, not near 0.15 s. With discrete charges the equilibrium filling is higher, because electrons can settle where the repulsion is weaker.

*The parameters beside real GaN.* A density of $10^8$ cm$^{-2}$ is at the low end for layers grown on foreign substrates, and $n=10^{16}$ cm$^{-3}$ is typical of lightly doped drift layers. The cross-section and the number of active sites are assumed values. Both enter the simple law only through $\tau$. A tenfold error in the cross-section therefore shifts $\lambda$ at fixed long $t$ by 0.0445 nm$^{-1}$, or 19 % of the 1 ms value. For the number of sites the same rule holds only while $\lambda\ll N_L$. With ten times fewer sites the simple law would give 0.195 nm$^{-1}$ at 1 ms, more than the 0.192 nm$^{-1}$ available, so the finite-site equation of part (f) is needed. Of the corrections estimated here, tunnelling changes the 1 ms filling most: in the WKB estimate it raises the filling by 47 % when emission is neglected, and by 38 % with finite sites and emission. Three further effects are small. Trapping removes 2.4 % of the free electrons at 1 ms, $n/N_c=0.0045$ justifies Boltzmann statistics, and a circle with the area belonging to one dislocation has a radius of 564 nm. This far exceeds both $L_D$ and the radius $\sqrt{\lambda/(\pi N_D)}=87$ nm of the cylinder whose donors balance the 1 ms charge.

The numerical output below lists the values used.

## Values computed for the example and the checks

```
Inputs: T = 300 K, eps_r = 9.5, mass = 0.2 m_e
n = 1.0e+16 cm^-3, sigma = 1.0e-17 cm2, r0 = 0.5 nm
site spacing = 0.52 nm, trap depth = 0.55 eV
dislocations = 1.0e+08 cm^-2, mobility = 800 cm2/Vs
kT = 0.02585 eV;  A = 0.3032 eV nm;  L_D = 36.84 nm
K0(r0/L_D) = 4.416;  alpha = 1.3387 eV nm
lam0 = 0.01931 per nm;  N_L = 1.923 per nm
thermal speed = 2.406e+07 cm/s
capture rate per site without barrier = 2.406e+06 1/s
isolated point traps: filling time constant = 416 ns
G0 = 4.627e+06 per nm per s;  tau = 4.174 ns
linear law is 5 % too high at t = 0.447 ns
slope = 0.04447 per nm per decade
t = 0.01 tau: log law 0.000192, G0*t 0.0001931 per nm
t = 0.1 tau : log law 0.001841, G0*t 0.001931 per nm
t = tau     : log law 0.013386, G0*t 0.01931 per nm
t = 1 us    : log law 0.105887, G0*t 4.627 per nm
t = 10 us   : log law 0.150281, G0*t 46.27 per nm
t = 100 us  : log law 0.194740, G0*t 462.7 per nm
t = 1 ms    : log law 0.239205, G0*t 4627 per nm
t = 10 ms   : log law 0.283671, G0*t 4.627e+04 per nm
random captures: 0.1 tau 0.001863, 1 ms 0.23921 per nm
barrier at 1 ms = 0.3202 eV = 12.39 kT
electron spacing at 1 ms = 4.18 nm, at lam0 = 51.8 nm
trapped concentration at 1 ms = 2.392e+14 cm^-3
residual charge 0.05 per nm: tau_i = 55.6 ns
fit 1 us-1 ms, log law: lam0 0.01930 per nm, tau 4.156 ns
fit, finite sites: lam0 0.01910 per nm, tau 4.098 ns
Neglected effects
sites filled at 1 ms = 12.4 %
finite sites: lam(1 ms) = 0.23688 per nm
finite sites and emission: 1 ms 0.23685, 10 ms 0.28043 per nm
emission rate = 0.311 1/s;  final lam = 0.3363 per nm
log law reaches the final lam at t = 0.152 s
nonlinear screening: barrier/lam = 1.3394 (lam -> 0), 1.4866 (1 ms) eV nm
barrier at 1 ms charge: midway 0.2584 eV, with tunnelling 0.2123 eV
Filling at 1 ms; slopes for 1-10 us and 0.1-1 ms (per nm, per decade)
  proportional: 0.2392; 0.0444, 0.0445
  nonlinear   : 0.2193; 0.0401, 0.0385
  midway      : 0.2841; 0.0481, 0.0429
  tunnelling  : 0.3509; 0.0660, 0.0688
diffusion supply: relative rate loss below 1.5e-04
degeneracy: n/N_c = 0.0045
free electrons lost at 1 ms = 2.39 %
half distance between dislocations = 564 nm
field at the core at 1 ms = 1.45 MV/cm
```
